# Separating leakage from pumped charge with two gate frequencies

**Question**

I am measuring charge pumping on an n-channel silicon transistor with a high-k gate stack. Source, drain and substrate are grounded, and the gate is pulsed between accumulation and inversion. The mean substrate current is 5.0 nA at 1 MHz and 1.4 nA at 100 kHz.

I thought the charge pumped per cycle was current divided by frequency. That gives 5.0 fC from the first reading but 14 fC from the second, although I kept the same voltage levels and the same rise and fall times. I am told that the current includes leakage that does not depend on frequency. How do I separate the leakage from the pumped charge, and how far can I trust the answer with just two readings?

**Answer**

Dividing by frequency assigns the whole current to pumping. Part of yours flows however often the gate is pulsed, so that part must be removed first.

**The charge balance**

Take current as positive when it enters the device through the substrate contact. When the gate is high, interface traps capture electrons supplied by the source and drain. When it goes low, holes from the substrate recombine with the electrons still trapped. Those holes must be replaced through the substrate contact, which gives a positive current. Gate leakage in accumulation can have the same sign: electrons entering the substrate from the gate, or holes leaving it for the gate, also require positive current at this contact.

Let $Q$ be the charge pumped in one period $T=1/f$, and let $I_L$ be the mean leakage. The capacitive charging current averages to zero, because the device returns to the same state after each period. The charge entering through the substrate contact in one period is therefore

$$
\int_0^T i(t)\,dt = Q+I_LT .
$$

Division by $T$ gives the mean current

$$
I(f)=I_L+fQ .
$$

This is a straight line in frequency if **both** $I_L$ and $Q$ are the same at the two frequencies. A constant leakage does not by itself guarantee a constant $Q$; that condition is examined below.

**Solving for the two unknowns**

Call the lower frequency $f_1$ and the higher one $f_2$:

$$
I_1=I_L+f_1Q,\qquad I_2=I_L+f_2Q .
$$

Subtracting the first equation from the second removes the leakage:

$$
I_2-I_1=(f_2-f_1)Q
\quad\Longrightarrow\quad
Q=\frac{I_2-I_1}{f_2-f_1}.
$$

Put this into $I_L=I_1-f_1Q$ and use a common denominator:

$$
I_L=\frac{(f_2-f_1)I_1-f_1(I_2-I_1)}{f_2-f_1}
=\frac{f_2I_1-f_1I_2}{f_2-f_1},
$$

since the two terms in $f_1I_1$ cancel. For your readings,

$$
Q=\frac{(5.0-1.4)\ \text{nA}}{(1000-100)\ \text{kHz}}
=\frac{3.6\times10^{-9}\ \text{C/s}}{9.0\times10^5\ \text{s}^{-1}}
=4.0\times10^{-15}\ \text{C}=4.0\ \text{fC}.
$$

At 100 kHz the pumped current is $f_1Q=0.4$ nA, so

$$
I_L=1.4\ \text{nA}-0.4\ \text{nA}=1.0\ \text{nA}.
$$

At 1 MHz the pumped current is 4.0 nA, and adding 1.0 nA returns your 5.0 nA.

Your original division gives $I/f=Q+I_L/f$. The unwanted term is 1 fC at 1 MHz and 10 fC at 100 kHz, which accounts for your 5 and 14 fC. It becomes small when $f\gg I_L/Q$, here 250 kHz.

**What the rounding allows**

Suppose each current is uncertain by $\pm d$, with $d=0.05$ nA because the readings are given to 0.1 nA. If their errors are $\delta_1$ and $\delta_2$, the solution changes by

$$
\delta Q=\frac{\delta_2-\delta_1}{f_2-f_1},\qquad
\delta I_L=\frac{f_2\delta_1-f_1\delta_2}{f_2-f_1}.
$$

Both changes are largest in magnitude when the reading errors have opposite signs:

$$
|\delta Q|_{\max}=\frac{2d}{f_2-f_1}=0.11\ \text{fC},\qquad
|\delta I_L|_{\max}=\frac{f_1+f_2}{f_2-f_1}\,d=0.06\ \text{nA}.
$$

These are 3% of $Q$ and 6% of $I_L$. The two errors are linked: $\delta_1=-d$, $\delta_2=+d$ raises $Q$ by its full amount and lowers $I_L$ by its full amount. Both errors grow without limit as $f_1$ approaches $f_2$, so the frequencies should be well separated, provided that $Q$ stays constant between them.

**Why the pumped charge can be independent of frequency**

A trap pumps charge if it takes an electron from the channel and later gives it up to a hole from the substrate. While the gate crosses between inversion and accumulation, there is an interval $t_{\rm em}$ in which neither carrier is dense enough for rapid capture. A trap can then emit its carrier back to the band it came from, and that carrier does not contribute.

Let $\varepsilon$ be the trap energy measured from midgap, $k$ Boltzmann's constant and $\Theta$ the temperature. Let $c=\sigma v$ be the capture cross section times the thermal speed, taken equal for electrons and holes, and $n_i$ the intrinsic carrier density. In equilibrium, electron capture and emission balance:

$$
cn(1-F)=e_nF .
$$

Here $n$ is the electron density, $F$ the trap occupation and $e_n$ the emission rate. With Fermi energy $\mu$ measured from midgap, Boltzmann statistics give $n=n_ie^{\mu/k\Theta}$, and $(1-F)/F=e^{(\varepsilon-\mu)/k\Theta}$ if trap degeneracy factors are ignored. Hence

$$
e_n=cn_ie^{\varepsilon/k\Theta},\qquad
e_p=cn_ie^{-\varepsilon/k\Theta},
$$

where the hole rate $e_p$ follows from the same argument.

On the falling edge a fraction $a=e^{-e_nt_{\rm em}}$ of the filled traps keep their electrons until holes arrive. On the rising edge a fraction $b=e^{-e_pt_{\rm em}}$ of the empty traps remain empty until channel electrons arrive; the other $1-b$ have emitted holes back to the valence band. The net number of holes consumed per trap and cycle is

$$
a-(1-b)=a+b-1 .
$$

For a uniform trap density $D_{it}$ per area and energy, this must be integrated over energy. Set $s=cn_it_{\rm em}$ and choose limits $\pm E_0$ beyond the active traps. With $y=se^{\varepsilon/k\Theta}$ we have $d\varepsilon=k\Theta\,dy/y$, so

$$
\int_{-E_0}^{E_0}a\,d\varepsilon
=k\Theta\int_{se^{-E_0/k\Theta}}^{se^{E_0/k\Theta}}\frac{e^{-y}}{y}\,dy
\simeq E_0-k\Theta(\ln s+\gamma).
$$

The last step uses $\int_x^\infty e^{-y}dy/y\simeq-\ln x-\gamma$ for small $x$, with Euler's constant $\gamma=0.577$, and a large upper limit. By symmetry $b$ has the same integral. Adding the two and subtracting $2E_0$ leaves the active energy window

$$
W=-2k\Theta\left[\ln(cn_it_{\rm em})+\gamma\right],\qquad
Q=eAD_{it}W,
$$

where $e$ is the elementary charge and $A$ the gate area.

For a linear edge of duration $t_e$ and total swing $\Delta V$, take the emission interval to run between threshold $V_T$ and flat band $V_{FB}$:

$$
t_{\rm em}=t_e\frac{V_T-V_{FB}}{\Delta V}.
$$

The window contains the edge time, not the period. With fixed levels, edge times and temperature, and plateaus long enough to fill and empty the traps, $Q$ is therefore constant within this model. The plateau duration is $1/(2f)-t_e$, so a 20 ns edge sets an absolute limit of $f<25$ MHz; incomplete capture could matter below that.

**A device with these currents**

Consider a silicon transistor with 1 nm of SiO2 under 10 nm of TiO2, a gate area of 10 µm², gate levels of −1.3 and 0.9 V, 20 ns edges and a temperature of 300 K. For a substrate doping of $5\times10^{17}\ \text{cm}^{-3}$ and $n_i=10^{10}\ \text{cm}^{-3}$, the computed threshold is 0.240 V and flat band is set at −0.900 V, so

$$
t_{\rm em}=20\ \text{ns}\times\frac{0.240+0.900}{0.9+1.3}=10.4\ \text{ns}.
$$

With $cn_i=100\ \text{s}^{-1}$, a rough value for the assumed traps, and $k\Theta=0.0259$ eV, the window is $W=0.68$ eV. Your charge then means

$$
\frac{Q}{e}=2.5\times10^4\ \text{electrons per cycle},\qquad
\frac{Q}{eA}=2.5\times10^{11}\ \text{cm}^{-2},
$$

$$
D_{it}=\frac{2.5\times10^{11}\ \text{cm}^{-2}}{0.68\ \text{eV}}
=3.7\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}.
$$

This is an average over the active window, not a density at one energy.

The window formula treats capture as switching on and off abruptly. Integrating the trap rate equations through the whole gate waveform, with this $D_{it}$, tests that approximation. The result is 4.023 fC at both frequencies, 0.6% above the formula's 4.000 fC. So close a match is particular to this cross section: for $cn_i$ between 1 and 1000 s⁻¹ the difference runs from about −1.5% to +2%. The constancy of $Q$ is thus a result of the trap kinetics here, not something imposed on the simulation.

**If the edges stretch with the period**

Some waveforms keep the same shape on a scaled time axis. If the edge lasts 20 ns at 1 MHz, it then lasts 200 ns at 100 kHz. Traps have more time to emit, and the simple window shrinks by $2k\Theta\ln10=0.119$ eV. The predicted loss of charge is

$$
4.0\ \text{fC}\times\frac{0.119}{0.683}=0.70\ \text{fC}.
$$

The rate equations give a smaller loss, from 4.023 to 3.375 fC, or 0.65 fC, so the simple window overstates the loss by about 0.05 fC here.

To see what this does to the extraction, let the charges be $Q_1$ and $Q_2$ and insert $I_j=I_L+f_jQ_j$ into the two-frequency formulas:

$$
I_{L,\rm app}=I_L+\frac{f_1f_2}{f_2-f_1}(Q_1-Q_2),\qquad
Q_{\rm app}=\frac{f_2Q_2-f_1Q_1}{f_2-f_1}.
$$

A true leakage of 1.000 nA would appear as 0.928 nA, and the apparent charge would be 4.095 fC, larger than either actual charge.

You can correct your own readings if the ratio $r=Q_1/Q_2$ is known. Subtracting $I_1=I_L+rf_1Q_2$ from $I_2=I_L+f_2Q_2$ gives

$$
Q_2=\frac{I_2-I_1}{f_2-rf_1}.
$$

For stretched edges $r=3.375/4.023=0.839$. Your currents would then mean $Q_2=3.93$ fC and $I_L=5.0-3.93=1.07$ nA. Since you kept the edge times fixed, this correction does not apply to your data.

**Leakage during the edges**

Leakage that depends on gate voltage is not constant within a period, even if its plateau values are independent of frequency. Suppose it is $I_b$ on the low plateau and negligible on the high one. If both edges together pass a charge $q_e$, the mean leakage is

$$
f\left[I_b\left(\frac{1}{2f}-t_e\right)+q_e\right]
=\frac{I_b}{2}+f(q_e-I_bt_e).
$$

The intercept is still the plateau average, $I_b/2$. The edge correction is proportional to $f$ and enters the slope as if it were pumped charge.

Your intercept gives $I_b=2.0$ nA. If the leakage stays between zero and $I_b$ during the edges, $q_e$ lies between zero and $2I_bt_e$. The slope error then lies within $\pm I_bt_e=\pm0.04$ fC, or 1% of $Q$. For a leakage that falls exponentially as the gate voltage rises, by a factor $e$ every 0.15 V, the calculated error is −0.035 fC. Adding this leakage to the simulated pumping current and applying the two-frequency formulas returned 1.000 nA and 3.989 fC. The second number is the simulated 4.023 fC minus the edge correction.

The intercept also collects any other constant current, including a meter offset. You can check it by measuring the substrate current with the gate held at each level in turn. At 50% duty, the average of those two currents should match the intercept if the leakage follows the gate voltage without delay and $Q$ is the same at both frequencies.

**Slow traps in the oxide**

High-k stacks can also contain traps inside the dielectric, reached by tunnelling. If the capture time grows with depth $x$ as $\tau=\tau_0e^{x/\lambda}$, a plateau of duration $t$ fills traps to a depth of about $\lambda\ln(t/\tau_0)$, plus a constant. Lowering the frequency therefore adds a layer of thickness

$$
\Delta x=\lambda\ln\frac{t_1}{t_2}.
$$

With 20 ns edges, the plateaus last 4.98 µs at 100 kHz and 0.48 µs at 1 MHz. For $\lambda=0.078$ nm, an estimate for electrons tunnelling into SiO2, $\Delta x=0.18$ nm. This requires the added layer to lie within the 1 nm of SiO2, as it does for the assumed $\tau_0=0.1$ ns. That value is slow for this device: with the capture coefficient above, $1/(cn)$ on the plateaus is about 0.6 ps for electrons and 3 ps for holes, or 10 ps with the densities capped at $10^{19}\ \text{cm}^{-3}$, which puts the layer at or beyond the edge of the SiO2. With $\tau_0$ near 1 ps it would lie in the TiO2, where a lower barrier can make $\lambda$, and hence the layer, larger. Assume $10^{18}$ slow traps per cm³ and eV, the same energy window, and emptying to the same depth on the low plateau. The extra charge at 100 kHz is then 0.20 fC. This is a low estimate: traps that capture slowly also emit slowly, so their energy window is wider. If it spanned the whole 1.12 eV gap, the extra charge would be 0.33 fC. Traps this deep hardly emit during a 20 ns edge, so with equal tunnelling lengths for both carriers the charge lies nearer 0.33 than 0.20 fC; a shorter length for holes, which face a higher barrier, would lower it again. The figures below use 0.20 fC and are the lower end of this range.

If all the traps reached at 1 MHz, at the interface and in the oxide, together supply 4.000 fC and the true leakage is 1.000 nA, the two-frequency formulas return 3.978 fC and 1.022 nA. The errors are 0.6% and 2%, smaller than your rounding errors. Both scale in proportion to the assumed slow-trap density, so twice as many slow traps would shift the leakage by about 4%.

**What a third frequency can tell you**

Two points fit a straight line whatever the physics, so they cannot test whether $Q$ is constant. At 316 kHz, midway on a logarithmic scale, your result predicts

$$
I=1.0\ \text{nA}+(316\ \text{kHz})(4.0\ \text{fC})=2.26\ \text{nA}.
$$

With the slow traps above, the current would lie 0.017 nA above the line through the two end points. A meter read to ±0.05 nA could not establish that curvature. Agreement at this resolution would exclude a large departure from a straight line at that frequency, but not this one. It would not reveal an error proportional to frequency, such as the edge leakage, which leaves the line straight. Finer current readings are needed for the more demanding test.

**How this compares with a real gate stack**

The device values are rough choices, not data for a particular transistor. TiO2 enters the calculation only through its thickness and its relative permittivity, taken as 40; the leakage comes from your readings and is not calculated from the stack. Your 1.0 nA corresponds to 10 mA/cm² over the assumed area. The inferred $D_{it}$ is well above the rough $10^{10}\ \text{cm}^{-2}\,\text{eV}^{-1}$ of a well-passivated Si/SiO2 interface. Among the assumptions, the absence of slow traps is the one I would question first in a high-k stack; at the density assumed above, slow traps in the SiO2 move the leakage by 2%, or by nearly 4% if they are active across the whole gap. These figures are not upper limits: they grow in proportion to the slow-trap density. Your readings do bound that density, because the slow traps already reached at 1 MHz cannot supply more than the whole charge pumped there. If they supplied all of it, the depths computed above would give $Q_1/Q_2=1.26$, and your currents would mean $Q_2=4.1$ fC and $I_L=0.88$ nA. For these depths, slow traps with a uniform density and the same energy window at every depth can therefore make the extracted leakage too high by at most about 0.12 nA. A window that widens with depth, or a density that rises with it, would allow a larger error.

Other effects are modest for these settings. The pumped trap charge corresponds to a gate-voltage shift of 23 mV, against 1.14 V between flat band and threshold. The inversion charge at the high level is nearly 90 fC, about twenty times $Q$, so almost all of it must return to the source or drain. With an assumed mobility of 200 cm²/Vs, electrons need about 0.5 ns to diffuse half the assumed 1 µm channel, and the slowest diffusion mode decays with a time constant of 0.2 ns, so the 10.4 ns emission interval leaves a negligible remainder. A much longer channel or a much lower mobility would change this. The calculated field at the high gate level is 3.7 MV/cm in the SiO2, below its rough breakdown field of 10 MV/cm, and 0.36 MV/cm in the TiO2. Boltzmann statistics overstate the carrier densities on the plateaus, but capping them at $10^{19}\ \text{cm}^{-3}$ left the pumped charge unchanged to the printed digits.

Temperature matters more. At 350 K, with threshold, capture coefficient, $D_{it}$ and the band gap held fixed, the window formula falls from 0.68 to 0.60 eV, or by about 13%. The gap of silicon shrinks on heating, which raises $n_i$ further and gives about 0.58 eV, or 15%. Take both readings at the same temperature, since a drift between them would be mistaken for a change with frequency.

For your data, with fixed edges and the stated rounding, I would report $Q=4.0\pm0.1$ fC and $I_L=1.00\pm0.06$ nA. These limits cover rounding alone; the effects of slow traps and edge leakage are additional. The numerical output below gives the remaining digits.

## Computed values

```
Lower frequency: 100 kHz
Higher frequency: 1000 kHz
Current at lower frequency: 1.4 nA
Current at higher frequency: 5.0 nA
Current difference: 3.6 nA
Frequency difference: 900 kHz
Extracted charge per cycle: 4.000 fC
Extracted leakage: 1.000 nA
Pumped current, lower frequency: 0.400 nA
Pumped current, higher frequency: 4.000 nA
Uncorrected I/f, lower frequency: 14.0 fC
Uncorrected I/f, higher frequency: 5.0 fC
Assumed reading error: 0.050 nA
Worst charge error: 0.111 fC
Worst leakage error: 0.061 nA
Gate area: 10.0 um2
SiO2 and TiO2 thicknesses: 1.0 nm and 10.0 nm
Equivalent oxide thickness: 1.975 nm
Temperature: 300 K
Gate low level: -1.3 V
Gate high level: 0.9 V
Flat-band and threshold: -0.900 V and 0.240 V
Edge time: 20.0 ns
Electrons per cycle: 24966 (number)
Pumped trap density: 2.497e+11 cm^-2
Active energy window: 0.683 eV
Mean interface trap density: 3.657e+11 cm^-2 eV^-1
Leakage density: 10.00 mA/cm2
Simulated charge, lower frequency: 4.0232 fC
Simulated charge, higher frequency: 4.0232 fC
Leakage recovered from simulation: 1.0000 nA
Charge recovered from simulation: 3.9887 fC
Edge leakage charge in slope: -0.0345 fC
Stretched-edge charge at 100 kHz: 3.375 fC
Apparent leakage, stretched edges: 0.928 nA
Apparent charge, stretched edges: 4.095 fC
Assumed slow-trap density: 1.0e+18 cm^-3 eV^-1
Tunnelling decay length: 0.0784 nm
Slow-trap depth at 100 kHz: 0.893 nm
Slow-trap depth at 1 MHz: 0.710 nm
Extra slow-trap charge at 100 kHz: 0.201 fC
Apparent leakage with slow traps: 1.022 nA
Apparent charge with slow traps: 3.978 fC
Third test frequency: 316.2 kHz
Linear-model current there: 2.265 nA
Slow-trap deviation from line there: 0.0167 nA
Charge change with capped carriers: -0.0000 %
Trap-induced voltage shift: 22.9 mV
Half-channel diffusion time: 0.484 ns
SiO2 field at high level: 3.71 MV/cm
TiO2 field at high level: 0.36 MV/cm
Energy window at 350 K: 0.596 eV
Estimated charge change at 350 K: -12.7 %
```
